# Skin depth and surface impedance of a metal half-space: verification in Python

```python
"""Classical skin effect in a metal half-space z > 0 (SI units).

Result under test, for fields varying as exp(-i omega t):
    E(z) = E(0) exp((i - 1) z / delta),  delta = sqrt(2 / (mu0 sigma omega)),
    Zs = E_x(0) / H_y(0) = (1 - i) / (sigma delta) = Rs - i Xs.
sigma: conductivity; omega: angular frequency; delta: skin depth;
Zs: surface impedance; Rs, Xs: surface resistance and reactance;
tau: collision time; mfp: electron mean free path.
The reference is a staggered-grid solution of Maxwell's first-order equations
    dE/dz = i omega mu0 H,   -dH/dz = (sigma - i omega eps0) E.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded

mu0, eps0 = const.mu_0, const.epsilon_0


def skin_depth(sigma, omega):
    return np.sqrt(2 / (mu0 * sigma * omega))


def solve_maxwell(sigma, omega, cell, cells):
    """Fields for H(0) = 1 A/m and E = 0 at the far end of a deep grid.

    E sits on the nodes, H halfway between them.
    """
    a = 1j * omega * mu0 * (sigma - 1j * omega * eps0) * cell**2
    bands = np.ones((3, cells), dtype=complex)
    bands[1, :] = -2 + a
    bands[1, 0] = -1 + a / 2          # half cell next to the surface
    source = np.zeros(cells, dtype=complex)
    source[0] = 1j * omega * mu0 * cell
    e_field = np.append(solve_banded((1, 1), bands, source), 0)
    h_field = np.diff(e_field) / (1j * omega * mu0 * cell)
    return e_field, h_field


# Model metal and drive
resistivity = 2.0e-8       # ohm m
density = 8.0e28           # electrons per m^3
frequency = 1.0e10         # Hz
h_peak = 100.0             # A/m
sigma = 1 / resistivity
omega = 2 * np.pi * frequency
delta = skin_depth(sigma, omega)
k = (1 + 1j) / delta
z_surface = (1 - 1j) / (sigma * delta)
r_surface = z_surface.real

# Impedance and field profile against the grid solution
per_delta = 200
cell = delta / per_delta
e_grid, h_grid = solve_maxwell(sigma, omega, cell, 20 * per_delta)
z_grid = e_grid[0]
assert abs(z_grid / z_surface - 1) < 3e-5      # grid error is about 1e-5
for depth in (1, 2, 3):
    ratio = e_grid[depth * per_delta] / e_grid[0]
    assert abs(ratio / np.exp((1j - 1) * depth) - 1) < 1e-4

# Total current per width equals the surface magnetic field (1 A/m here)
profile = lambda u: sigma * delta * z_grid * np.exp((1j - 1) * u)
current = (quad(lambda u: profile(u).real, 0, 40)[0]
           + 1j * quad(lambda u: profile(u).imag, 0, 40)[0])
assert abs(current - 1) < 1e-4

# Ohmic loss, its share within one skin depth, and magnetic energy
loss_density = 0.5 * sigma * abs(e_grid)**2
loss = trapezoid(loss_density, dx=cell)
loss_share = trapezoid(loss_density[:per_delta + 1], dx=cell) / loss
magnetic_energy = 0.25 * mu0 * np.sum(abs(h_grid)**2) * cell
assert abs(loss / (0.5 * r_surface) - 1) < 1e-4
assert abs(loss_share - (1 - np.exp(-2))) < 1e-4
inductance = mu0 * delta / 2
assert abs(4 * magnetic_energy / inductance - 1) < 1e-4

# Poor conductors: the impedance with displacement current retained
for eta in (0.5, 0.01):                        # eta = omega eps0 / sigma
    poor = omega * eps0 / eta
    depth_unit = skin_depth(poor, omega)
    z_poor = solve_maxwell(poor, omega, depth_unit / 200, 4000)[0][0]
    k_full = np.sqrt(1j * omega * mu0 * (poor - 1j * omega * eps0))
    assert k_full.imag > 0
    assert abs(z_poor * k_full / (omega * mu0) - 1) < 3e-5
# First correction at eta = 0.01; the next order is about 4e-5
z_simple = (1 - 1j) / (poor * depth_unit)
assert abs(z_poor / z_simple - (1 + 0.5j * eta)) < 1e-4


# Real fields put into the real Maxwell equations by central differences
def h_real(z, t):
    return np.exp(-z / delta) * np.cos(omega * t - z / delta)


def e_real(z, t):
    return (np.sqrt(2) * r_surface * np.exp(-z / delta)
            * np.cos(omega * t - z / delta + np.pi / 4))


dz, dt = 1e-4 * delta, 1e-4 / omega
for z in (0.3 * delta, 1.7 * delta):
    for t in (0.2 / omega, 2.9 / omega):
        de_dz = (e_real(z + dz, t) - e_real(z - dz, t)) / (2 * dz)
        dh_dt = (h_real(z, t + dt) - h_real(z, t - dt)) / (2 * dt)
        dh_dz = (h_real(z + dz, t) - h_real(z - dz, t)) / (2 * dz)
        assert abs(de_dz + mu0 * dh_dt) < 1e-6 * mu0 * omega
        assert abs(dh_dz + sigma * e_real(z, t)) < 1e-6 / delta

# Free-electron estimate of collision time and mean free path
tau = const.m_e * sigma / (density * const.e**2)
v_fermi = const.hbar * (3 * np.pi**2 * density)**(1 / 3) / const.m_e
mfp = v_fermi * tau

# Bulk current from the field felt during free flight, averaged over
# direction cosine c and flight time s (in units of tau)
c, weight_c = np.polynomial.legendre.leggauss(24)
s, weight_s = np.polynomial.laguerre.laggauss(40)
felt = np.exp(1j * omega * tau * s[None, :]
              - 1j * k * mfp * c[:, None] * s[None, :])
response = np.sum(0.75 * weight_c * (1 - c**2) * (felt @ weight_s))
time_term = 1j * omega * tau
space_term = -(k * mfp)**2 / 5
# Neglected higher orders are below 1e-5 here
assert abs(response - (1 + time_term + space_term)) < 2e-5

# Frequency dependence on one fixed grid of 1 nm cells
table = []
for f in (1e9, 1e10, 1e11):
    w = 2 * np.pi * f
    z_fixed = solve_maxwell(sigma, w, 1e-9, 45000)[0][0]
    d = skin_depth(sigma, w)
    assert abs(z_fixed * sigma * d / (1 - 1j) - 1) < 3e-5
    table.append((f, d, z_fixed.real, mfp / d, w * tau))
assert abs(table[2][2] / table[0][2] - 10) < 1e-3

bohr = const.physical_constants["Bohr radius"][0]
ohm_atomic = const.hbar / const.e**2
print(f"resistivity: {resistivity:.2e} ohm m")
print(f"conductivity: {sigma:.3e} S/m")
print(f"electron density: {density:.2e} m^-3")
print(f"frequency: {frequency / 1e9:.1f} GHz")
print(f"angular frequency: {omega:.4e} rad/s")
print(f"peak surface magnetic field: {h_peak:.1f} A/m")
print(f"omega eps0 / sigma: {omega * eps0 / sigma:.3e}")
print(f"skin depth: {delta * 1e6:.4f} micrometre")
print(f"skin depth, atomic units: {delta / bohr:.4e} bohr")
print(f"surface resistance Rs, formula: {r_surface * 1e3:.3f} milliohm")
print(f"Re Zs, grid solution: {z_grid.real * 1e3:.3f} milliohm")
print(f"Im Zs, grid solution: {z_grid.imag * 1e3:.3f} milliohm")
print(f"Rs, atomic units: {r_surface / ohm_atomic:.4e} hbar/e^2")
print(f"internal inductance per square: {inductance * 1e12:.4f} pH")
print(f"peak surface electric field: {abs(z_surface) * h_peak:.3f} V/m")
print(f"mean absorbed power: {0.5 * r_surface * h_peak**2:.2f} W/m^2")
print(f"share of loss within one skin depth, grid: {loss_share:.4f}")
print(f"collision time: {tau * 1e15:.2f} fs")
print(f"Fermi velocity: {v_fermi:.3e} m/s")
print(f"mean free path: {mfp * 1e9:.2f} nm")
print(f"omega tau: {omega * tau:.3e}")
print(f"mean free path / skin depth: {mfp / delta:.4f}")
print(f"bulk J/(sigma E) - 1, real part: {response.real - 1:.2e}")
print(f"bulk J/(sigma E) - 1, imaginary part: {response.imag:.3e}")
print(f"  time term, imaginary part: {time_term.imag:.3e}")
print(f"  space term, imaginary part: {space_term.imag:.3e}")
print("f (GHz) | delta (micrometre) | Rs grid (milliohm) | mfp/delta | omega tau")
for f, d, r, ratio, wt in table:
    print(f"{f / 1e9:.0f} | {d * 1e6:.4f} | {r * 1e3:.3f} | {ratio:.4f} | {wt:.2e}")
print("done: every assertion held")
```

Running it gives:

```
resistivity: 2.00e-08 ohm m
conductivity: 5.000e+07 S/m
electron density: 8.00e+28 m^-3
frequency: 10.0 GHz
angular frequency: 6.2832e+10 rad/s
peak surface magnetic field: 100.0 A/m
omega eps0 / sigma: 1.113e-08
skin depth: 0.7118 micrometre
skin depth, atomic units: 1.3450e+04 bohr
surface resistance Rs, formula: 28.099 milliohm
Re Zs, grid solution: 28.099 milliohm
Im Zs, grid solution: -28.099 milliohm
Rs, atomic units: 6.8397e-06 hbar/e^2
internal inductance per square: 0.4472 pH
peak surface electric field: 3.974 V/m
mean absorbed power: 140.50 W/m^2
share of loss within one skin depth, grid: 0.8647
collision time: 22.18 fs
Fermi velocity: 1.543e+06 m/s
mean free path: 34.23 nm
omega tau: 1.394e-03
mean free path / skin depth: 0.0481
bulk J/(sigma E) - 1, real part: 9.16e-08
bulk J/(sigma E) - 1, imaginary part: 4.686e-04
  time term, imaginary part: 1.394e-03
  space term, imaginary part: -9.250e-04
f (GHz) | delta (micrometre) | Rs grid (milliohm) | mfp/delta | omega tau
1 | 2.2508 | 8.886 | 0.0152 | 1.39e-04
10 | 0.7118 | 28.099 | 0.0481 | 1.39e-03
100 | 0.2251 | 88.858 | 0.1521 | 1.39e-02
done: every assertion held
```
